# Why the memory function averages 1/τ and Boltzmann theory averages τ: verification in Python

```python
"""
Result under test: for elastic scattering in a parabolic band,
  lowest-order force-force memory function: resistivity = m <1/tau> / (n e^2)
  Boltzmann equation:                       resistivity = m / (n e^2 <tau>)
so their ratio is R = <tau><1/tau>.  < > has weight E^(3/2) (-df/dE).
For tau ~ E^s:  R = G(5/2+s) G(5/2-s) / G(5/2)^2  (Maxwell statistics),
                R = 1 + (pi^2/3) s^2 (kT/mu)^2    (degenerate, leading order).
Symbols: x = E/kT, eta = mu/kT, g = 1/tau, n = electron density = density of
charged donors, kappa = inverse screening length, gamma = rate of
momentum-conserving relaxation.  SI units inside unless a comment says otherwise.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import gamma as gamma_function, expit, spherical_jn, spherical_yn

hbar, e, kB, eps0 = const.hbar, const.e, const.k, const.epsilon_0
# Rough GaAs-like inputs
mass_ratio, eps_static, eps_high = 0.067, 12.9, 10.9
temperature, density_cm3 = 77.0, 5e15
phonon_meV, deformation_eV, elastic_Pa, gap_eV = 36.0, 8.0, 1.4e11, 1.5
m = mass_ratio * const.m_e
eps = eps_static * eps0
bohr = 4 * np.pi * eps * hbar**2 / (m * e**2)
rydberg = hbar**2 / (2 * m * bohr**2)
gl_nodes, gl_weights = np.polynomial.legendre.leggauss(12)


def energy_grid(eta, panels=200):
    """Nodes x and quadrature weights that include -df/dx."""
    edges = np.linspace(0, np.sqrt(max(eta, 0) + 45), panels + 1)
    half = np.diff(edges)[:, None] / 2
    y = ((edges[:-1] + edges[1:])[:, None] / 2 + half * gl_nodes).ravel()
    dy = (half * gl_weights).ravel()
    x = y**2
    return x, 2 * y * dy / (4 * np.cosh((x - eta) / 2)**2)


def transport_weights(eta, panels=200):
    x, slope = energy_grid(eta, panels)
    w = slope * x**1.5
    return x, w / w.sum()


def make_case(n_cm3, T):
    """Statistics, screening and Born rate of screened charged donors."""
    n, kT = n_cm3 * 1e6, kB * T
    Nc = 2 * (m * kT / (2 * np.pi * hbar**2))**1.5

    def filling(eta):
        x, slope = energy_grid(eta)
        return Nc * 4 / (3 * np.sqrt(np.pi)) * np.sum(slope * x**1.5)
    eta = brentq(lambda t: np.log(filling(t) / n), -25, 200)
    x, slope = energy_grid(eta)
    dn_dmu = Nc / kT * 2 / np.sqrt(np.pi) * np.sum(slope * np.sqrt(x))
    kappa = np.sqrt(e**2 * dn_dmu / eps)

    def rate(x_value):
        k = np.sqrt(2 * m * kT * x_value) / hbar
        b = 4 * k**2 / kappa**2
        # The series avoids cancellation at very small b
        bracket = np.where(b < 1e-3, b**2 / 2 - 2 * b**3 / 3,
                           np.log1p(b) - b / (1 + b))
        return n * m * (e**2 / eps)**2 * bracket / (8 * np.pi * hbar**3 * k**3)
    x, w = transport_weights(eta)
    g = rate(x)
    return SimpleNamespace(n=n, kT=kT, Nc=Nc, eta=eta, kappa=kappa, rate=rate,
                           x=x, w=w, g=g, mean_g=w @ g, mean_tau=w @ (1 / g))


def mobility(tau):
    return e * tau / m * 1e4          # cm2/Vs


# ---- Force identity for a particle on a ring (hbar = m = 1)
theta = 2 * np.pi * np.arange(128) / 128
orders = np.arange(-20, 21)
waves = np.exp(1j * np.outer(theta, orders)) / np.sqrt(128)
potential = 0.8 * np.cos(theta) + 0.5 * np.sin(2 * theta)
force = 0.8 * np.sin(theta) - np.cos(2 * theta)
H = np.diag(orders**2 / 2) + waves.conj().T @ (potential[:, None] * waves)
levels, states = np.linalg.eigh(H)
P_ab = states.conj().T @ (orders[:, None] * states)
F_ab = states.conj().T @ (waves.conj().T @ (force[:, None] * waves)) @ states
left = (levels[:, None] - levels[None, :]) * P_ab
assert np.max(np.abs(left[:8, :8] + 1j * F_ab[:8, :8])) < 1e-9

# ---- Low-frequency density response (hbar = m = kT = 1)
q_test, w_test, eta_test = 1.2, 1e-3, 0.3
k_min = abs(q_test / 2 - w_test / q_test)
chi = quad(lambda k: k * (expit(eta_test - k*k/2)
                         - expit(eta_test - k*k/2 - w_test)),
           k_min, 12, epsabs=1e-13, epsrel=1e-10)[0] / (2*np.pi*q_test)
chi_limit = expit(eta_test - q_test**2 / 8) / (2 * np.pi * q_test)
assert abs(chi / w_test / chi_limit - 1) < 1e-5

# ---- Force-force integral over q against the energy average of 1/tau
def force_force_rate(c):
    k_thermal = np.sqrt(2 * m * c.kT) / hbar
    s2 = (c.kappa / (2 * k_thermal))**2
    integral = quad(lambda z: z**3 / (z*z + s2)**2 * expit(c.eta - z*z),
                    0, np.sqrt(max(c.eta, 0) + 45), limit=400, epsrel=1e-10)[0]
    return m * (e**2 / eps)**2 * integral / (12 * np.pi**3 * hbar**3)


main = make_case(density_cm3, temperature)
dense = make_case(1e18, temperature)
gamma_FF = force_force_rate(main)
for c in (main, dense):
    assert abs(force_force_rate(c) / c.mean_g - 1) < 1e-6

# ---- Angular collision matrix: solve for the drift of one energy shell
mu_nodes, mu_weights = np.polynomial.legendre.leggauss(80)
phi = 2 * np.pi * np.arange(240) / 240
sine = np.sqrt(1 - mu_nodes**2)
cos_angle = (np.outer(mu_nodes, mu_nodes)[:, :, None]
             + np.outer(sine, sine)[:, :, None] * np.cos(phi))
for x_shell in (0.3, 1.0, 3.0):
    k = np.sqrt(2 * m * main.kT * x_shell) / hbar
    u2 = (e**2 / eps / (2*k*k*(1 - cos_angle) + main.kappa**2))**2
    kernel = main.n * m * k / (2*np.pi*hbar**3) * u2.mean(axis=2) * mu_weights
    collision = np.diag(kernel.sum(axis=1)) - kernel
    scale = main.mean_g
    drift = np.linalg.lstsq(collision / scale, mu_nodes, rcond=1e-12)[0] / scale
    tau_solved = 1.5 * np.sum(mu_weights * mu_nodes * drift)
    rigid_rate = 1.5 * np.sum(mu_weights * mu_nodes * (collision @ mu_nodes))
    assert abs(tau_solved * main.rate(x_shell) - 1) < 1e-3
    assert abs(rigid_rate / main.rate(x_shell) - 1) < 1e-3

# ---- Power laws: quadrature against gamma functions and Sommerfeld law
def power_ratio(s, eta):
    x, w = transport_weights(eta)
    return (w @ x**s) * (w @ x**(-s))


def gamma_ratio(s):
    return gamma_function(2.5+s) * gamma_function(2.5-s) / gamma_function(2.5)**2


for s in (-1.5, -0.5, 0.5, 1.0, 1.5, 2.0):
    assert abs(power_ratio(s, -30) / gamma_ratio(s) - 1) < 1e-6
assert abs(gamma_ratio(-0.5) - 32 / (9*np.pi)) < 1e-12
assert abs(gamma_ratio(1.5) - 32 / (3*np.pi)) < 1e-12
for s in (-0.5, 1.5):
    excess = (power_ratio(s, 150) - 1) * 150**2
    assert abs(excess / (np.pi**2 * s**2 / 3) - 1) < 0.01


def local_slope(c):
    d = 1e-3
    return -np.log(c.rate(c.eta*(1+d)) / c.rate(c.eta*(1-d))) / np.log((1+d)/(1-d))


cold = make_case(1e18, 10.0)
cold_excess = cold.mean_g * cold.mean_tau - 1
cold_law = np.pi**2 / 3 * (local_slope(cold) / cold.eta)**2
assert abs(cold_excess / cold_law - 1) < 0.03

# ---- Variational sequence: drift = polynomial in x of growing length
def variational_mobility(c, size):
    powers = np.array([c.x**j for j in range(size)])
    matrix = (powers * (c.w * c.g / c.mean_g)) @ powers.T
    source = powers @ c.w
    return mobility(source @ np.linalg.solve(matrix, source) / c.mean_g)


mob_M, mob_B = mobility(1 / main.mean_g), mobility(main.mean_tau)
sequence = [variational_mobility(main, size) for size in (1, 2, 3, 5)]
assert abs(sequence[0] / mobility(1 / gamma_FF) - 1) < 1e-6
assert np.all(np.diff(sequence) > 0) and sequence[-1] <= mob_B * (1 + 1e-8)
assert abs(sequence[-1] / mob_B - 1) < 0.01

# ---- Frequency dependence and decay after a kick (Boltzmann equation)
# Needs omega well below kappa*v and the plasma frequency (both about 4 ps^-1
# for the main case) as well as below kT/hbar
def memory_rate(c, p):
    return 1 / (c.w @ (1 / (c.g + p))) - p


variance = main.w @ (main.g - main.mean_g)**2
p_large = 1e3 * main.mean_g
first_term = (memory_rate(main, p_large) - main.mean_g) * p_large
assert abs(first_term / (-variance) - 1) < 0.01
assert abs(memory_rate(main, -1j*p_large).real / main.mean_g - 1) < 1e-3


def kicked_current(t):
    return main.w @ np.exp(-main.g * t)


area = quad(lambda t: kicked_current(t * main.mean_tau), 0, np.inf,
            limit=300, epsrel=1e-8)[0]
assert abs(area - 1) < 1e-5
dt = 1e-5 / main.mean_g
assert abs((1 - kicked_current(dt)) / dt / main.mean_g - 1) < 1e-3

# ---- Momentum-conserving relaxation: direct linear solve against formula
x_c, w_c = transport_weights(main.eta, 20)
g_c = main.rate(x_c) / main.mean_g
for gam in (0.3, 1.0, 10.0):
    system = np.diag(g_c + gam) - gam * np.outer(np.ones_like(w_c), w_c)
    direct = w_c @ np.linalg.solve(system, np.ones_like(w_c))
    formula = main.mean_g / memory_rate(main, gam * main.mean_g)
    assert abs(direct / formula - 1) < 1e-5
assert abs(memory_rate(main, 1e4*main.mean_g) / main.mean_g - 1) < 1e-3

# ---- Beyond Born: partial waves in effective Bohr and Rydberg units
def cross_section(k, length, strength, lmax=60, h=0.001):
    """Transport cross section of -2*strength*exp(-r/length)/r."""
    r_start = 1e-3
    steps = int(np.log(12 * length / r_start) / h)
    r = r_start * np.exp(h * np.arange(steps + 1))
    pot = 2 * strength * r * np.exp(-r / length)
    ell = np.arange(lmax + 1)
    l2, k2 = (ell[None, :] + 0.5)**2, k[:, None]**2
    c12 = h * h / 12
    y_old = np.full((len(k), lmax + 1), 1e-150)
    y = y_old * np.exp((ell + 0.5) * h)
    v_old = (1 - c12 * (l2 - r[0]**2 * k2 - pot[0])) * y_old
    q_now = l2 - r[1]**2 * k2 - pot[1]
    v = (1 - c12 * q_now) * y
    for i in range(1, steps):
        v_new = 2 * v - v_old + h * h * q_now * y
        q_now = l2 - r[i+1]**2 * k2 - pot[i+1]
        y_old, y = y, v_new / (1 - c12 * q_now)
        v_old, v = v, v_new
    ra, rb = r[-2], r[-1]
    ua, ub = np.sqrt(ra) * y_old, np.sqrt(rb) * y
    za, zb, L = k[:, None] * ra, k[:, None] * rb, ell[None, :]
    top = ua * rb * spherical_jn(L, zb) - ub * ra * spherical_jn(L, za)
    low = ua * rb * spherical_yn(L, zb) - ub * ra * spherical_yn(L, za)
    delta = np.arctan(top / low)
    terms = (ell[:-1] + 1) * np.sin(delta[:, :-1] - delta[:, 1:])**2
    return 4 * np.pi / k**2 * terms.sum(axis=1)


screen = 1 / (main.kappa * bohr)
k_weak = np.sqrt(np.array([0.3, 1.0, 2.0, 4.0]) * main.kT / rydberg)
weak = 0.02
# Averaging attraction and repulsion removes the next order in the strength
sigma_weak = (cross_section(k_weak, screen, weak)
              + cross_section(k_weak, screen, -weak)) / 2
b_weak = 4 * k_weak**2 * screen**2
sigma_born = 2*np.pi*weak**2 / k_weak**4 * (np.log1p(b_weak) - b_weak/(1+b_weak))
assert np.max(np.abs(sigma_weak / sigma_born - 1)) < 0.02


def phase_shift_mobilities(points, lmax, h):
    x_nodes = np.geomspace(0.02, 16, points)
    k = np.sqrt(x_nodes * main.kT / rydberg)
    rates = main.n * hbar * k / (m*bohr) * cross_section(k, screen, 1., lmax, h) * bohr**2
    spline = CubicSpline(np.log(x_nodes), np.log(rates))
    g = np.exp(spline(np.log(np.clip(main.x, 0.02, 16))))
    return np.array([mobility(1 / (main.w @ g)), mobility(main.w @ (1 / g))])


fine = phase_shift_mobilities(60, 60, 0.001)
coarse = phase_shift_mobilities(40, 50, 0.002)
phase_shift_change = np.max(np.abs(coarse / fine - 1))
assert phase_shift_change < 0.01

# ---- Other neglected effects
hw = phonon_meV * 1e-3 * e
E = main.x * main.kT
alpha = (e**2 / (4*np.pi*eps0*hbar) * np.sqrt(m / (2*hw))
         * (1/eps_high - 1/eps_static))
occupation = 1 / np.expm1(hw / main.kT)
optical = 2*alpha*hw/hbar * np.sqrt(hw/E) * (
    occupation * np.arcsinh(np.sqrt(E/hw))
    + (occupation+1) * np.arccosh(np.sqrt(np.maximum(E/hw, 1))))
acoustic = (np.sqrt(2) * (deformation_eV*e)**2 * m**1.5 * main.kT * np.sqrt(E)
            / (np.pi * hbar**4 * elastic_Pa))
g_all = main.g + optical + acoustic
mean_E = main.w @ E
freeze = 2 * main.n / main.Nc * np.exp(rydberg / main.kT)
ionized = (np.sqrt(1 + 4*freeze) - 1) / (2*freeze)

# ---- Output
print(f"Input mass {mass_ratio} m_e, static permittivity {eps_static}")
print(f"Input T = {temperature:.0f} K, n = {density_cm3:.1e} cm^-3")
print(f"Thermal energy kT = {main.kT/e*1e3:.3f} meV")
print(f"Reduced chemical potential mu/kT = {main.eta:.3f}")
print(f"Screening length = {1e9/main.kappa:.2f} nm")
print(f"Effective Bohr radius = {bohr*1e9:.2f} nm")
print(f"Effective Rydberg = {rydberg/e*1e3:.3f} meV")
for x_value in (0.5, 2.5, 6.0):
    print(f"Born tau at E = {x_value} kT: {1e12/main.rate(x_value):.3f} ps")
print(f"<1/tau> energy average = {main.mean_g/1e12:.4f} ps^-1")
print(f"<1/tau> force-force integral = {gamma_FF/1e12:.4f} ps^-1")
print(f"<tau> = {main.mean_tau*1e12:.4f} ps")
print(f"1/<tau> = {1e-12/main.mean_tau:.4f} ps^-1")
print(f"Memory mobility = {mob_M:.0f} cm2/Vs")
print(f"Boltzmann mobility = {mob_B:.0f} cm2/Vs")
for name, mob in (("Memory", mob_M), ("Boltzmann", mob_B)):
    print(f"{name} resistivity = {1/(density_cm3*e*mob):.5f} ohm cm")
print(f"Ratio R = {main.mean_g*main.mean_tau:.4f}")
for size, mob in zip((1, 2, 3, 5), sequence):
    print(f"Variational mobility, {size} terms = {mob:.0f} cm2/Vs")
for omega in (0, 0.3, 1, 3, 10):
    value = memory_rate(main, -1j * omega * 1e12).real / 1e12
    print(f"Boltzmann Re Gamma at omega = {omega} ps^-1: {value:.4f} ps^-1")
print(f"Thermal frequency kT/hbar = {main.kT/hbar/1e12:.2f} ps^-1")
for t in (1, 5):
    print(f"Kicked current at t<1/tau> = {t}: {kicked_current(t/main.mean_g):.4f}"
          f" (single exponential {np.exp(-t):.4f})")
for s in (0.5, 1.0, 1.5, 2.0):
    print(f"Maxwell R for s = +/-{s}: {gamma_ratio(s):.4f}")
for eta in (5, 10, 20, 50):
    print(f"R for s = 1.5, mu/kT = {eta}: {power_ratio(1.5, eta):.5f}"
          f" (leading law {1+np.pi**2*1.5**2/3/eta**2:.5f})")
for n_cm3 in (1e17, 1e18):
    c = make_case(n_cm3, temperature)
    print(f"n = {n_cm3:.0e} cm^-3: mu/kT = {c.eta:.2f},"
          f" R = {c.mean_g*c.mean_tau:.4f}")
print(f"n = 1e18 cm^-3, 10 K: R-1 = {cold_excess:.3e}, law {cold_law:.3e}")
print(f"Born parameter 1/(k a) at mean E = {np.sqrt(rydberg/mean_E):.3f}")
print(f"Phase-shift memory mobility = {fine[0]:.0f} cm2/Vs")
print(f"Phase-shift Boltzmann mobility = {fine[1]:.0f} cm2/Vs")
print(f"Phase-shift ratio R = {fine[1]/fine[0]:.4f}")
print(f"Phase-shift convergence change = {100*phase_shift_change:.4f} %")
print(f"With phonons (total scattering rate): memory mobility = {mobility(1/(main.w@g_all)):.0f} cm2/Vs")
print(f"With phonons (total scattering rate): Boltzmann mobility = {mobility(main.w@(1/g_all)):.0f} cm2/Vs")
for gam in (0.3, 1, 10):
    mob = mobility(1 / memory_rate(main, gam*main.mean_g))
    print(f"e-e rate {gam} <1/tau>: mobility = {mob:.0f} cm2/Vs")
print(f"Ionized fraction, isolated donors = {ionized:.3f}")
print(f"Nonparabolicity scale 2<E>/gap = {200*mean_E/(gap_eV*e):.2f} %")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Input mass 0.067 m_e, static permittivity 12.9
Input T = 77 K, n = 5.0e+15 cm^-3
Thermal energy kT = 6.635 meV
Reduced chemical potential mu/kT = -2.395
Screening length = 31.23 nm
Effective Bohr radius = 10.19 nm
Effective Rydberg = 5.478 meV
Born tau at E = 0.5 kT: 0.386 ps
Born tau at E = 2.5 kT: 2.539 ps
Born tau at E = 6.0 kT: 7.672 ps
<1/tau> energy average = 0.7257 ps^-1
<1/tau> force-force integral = 0.7257 ps^-1
<tau> = 2.7591 ps
1/<tau> = 0.3624 ps^-1
Memory mobility = 36174 cm2/Vs
Boltzmann mobility = 72428 cm2/Vs
Memory resistivity = 0.03451 ohm cm
Boltzmann resistivity = 0.01724 ohm cm
Ratio R = 2.0022
Variational mobility, 1 terms = 36174 cm2/Vs
Variational mobility, 2 terms = 71843 cm2/Vs
Variational mobility, 3 terms = 72408 cm2/Vs
Variational mobility, 5 terms = 72427 cm2/Vs
Boltzmann Re Gamma at omega = 0 ps^-1: 0.3624 ps^-1
Boltzmann Re Gamma at omega = 0.3 ps^-1: 0.4295 ps^-1
Boltzmann Re Gamma at omega = 1 ps^-1: 0.5243 ps^-1
Boltzmann Re Gamma at omega = 3 ps^-1: 0.6220 ps^-1
Boltzmann Re Gamma at omega = 10 ps^-1: 0.6948 ps^-1
Thermal frequency kT/hbar = 10.08 ps^-1
Kicked current at t<1/tau> = 1: 0.4957 (single exponential 0.3679)
Kicked current at t<1/tau> = 5: 0.0987 (single exponential 0.0067)
Maxwell R for s = +/-0.5: 1.1318
Maxwell R for s = +/-1.0: 1.6667
Maxwell R for s = +/-1.5: 3.3953
Maxwell R for s = +/-2.0: 11.6667
R for s = 1.5, mu/kT = 5: 1.25317 (leading law 1.29609)
R for s = 1.5, mu/kT = 10: 1.07178 (leading law 1.07402)
R for s = 1.5, mu/kT = 20: 1.01837 (leading law 1.01851)
R for s = 1.5, mu/kT = 50: 1.00296 (leading law 1.00296)
n = 1e+17 cm^-3: mu/kT = 1.18, R = 1.2649
n = 1e+18 cm^-3: mu/kT = 8.10, R = 1.0399
n = 1e18 cm^-3, 10 K: R-1 = 7.323e-04, law 7.335e-04
Born parameter 1/(k a) at mean E = 0.570
Phase-shift memory mobility = 38383 cm2/Vs
Phase-shift Boltzmann mobility = 72070 cm2/Vs
Phase-shift ratio R = 1.8776
Phase-shift convergence change = 0.0005 %
With phonons (total scattering rate): memory mobility = 27643 cm2/Vs
With phonons (total scattering rate): Boltzmann mobility = 48728 cm2/Vs
e-e rate 0.3 <1/tau>: mobility = 59952 cm2/Vs
e-e rate 1 <1/tau>: mobility = 51662 cm2/Vs
e-e rate 10 <1/tau>: mobility = 40214 cm2/Vs
Ionized fraction, isolated donors = 0.764
Nonparabolicity scale 2<E>/gap = 2.25 %
ALL CHECKS PASSED
```
